The Hebel-Slichter peak and the Knight shift in a BCS superconductor, part 2

Conduction electrons relax a nuclear spin at the rate 1/T1 and shift its resonance. Below the superconducting Tc, why does the rate first rise, what limits it, and why does the shift only fall? Atomic units, ħ = k_B = 1.

N0 is the density of states per spin per atom, ξ the energy from the Fermi level, Δ the real gap, E = √(ξ² + Δ²), f the Fermi function, g = −df/dE. Quasiparticles γ: c↑ = uγ↑ + vγ†↓, c↓ = uγ↓ − vγ†↑, uv = Δ/2E. The electron spin s at the nucleus joins levels a, b with weight w_a w_b, ⟨w_a²⟩ = 1. b = g_e μB B is the electron Zeeman energy. Normally 1/T1 = π A² N0² T and the shift is K_n = A N0 γe/(2γn), with γe/γn = g_e μB/(g_n μN), A = (8π/3) g_e μB g_n μN ρ, ρ the contact density.

R = (1/T1T)_super/(1/T1T)_normal = [S(ω) + S(−ω)]/(2T N0²), with S the spectrum of s⁻ and ω the orbital-energy mismatch (nuclear splitting or b).

(uu′ + vv′)² = ½[1 + (ξξ′ + Δ²)/EE′],  (uv′ − vu′)² = ½[1 − (ξξ′ + Δ²)/EE′].  (2)

R(ω) = (1/T) ∫_Δ^∞ dE (EE′ + Δ²)/√[(E² − Δ²)(E′² − Δ²)] × {f(E)[1 − f(E′)] + f(E′)[1 − f(E)]},  E′ = E + ω.  (3)

R(ω) = 2f(Δ) + 2Δ g(Δ) ln(8Δ/ω) − 2Δ ∫_Δ^∞ (dg/dE) L(E) dE,  ω ≪ Δ, T.  (4)

R ≈ 1 + (Δ/2T)[ln(8Δ/ω) − 1],  ω ≪ Δ ≪ T.  (5)

R ≈ e^{−Δ/T} {(2Δ/T)[ln(4T/ω) − γ] + 1},  ω ≪ T ≪ Δ,  (6)

S(ω) = N0² ∫_{−∞}^{∞} dE [N(E)N(E+ω) + M(E)M(E+ω)] f(E)[1 − f(E+ω)].  (7)

Here L(E) = ln[(E − Δ)/(E + Δ)], γ Euler's constant, N, M the normal and anomalous spectral functions, and small ω acts as a cutoff η = ω/4 above Δ. Unpaired baths give each level a width Γ; z = E + iΓ, giving the Green function

G11 = (z + ξ)/(s² − ξ²),  G12 = −Δ/(s² − ξ²),  s = √(z² − Δ²),  Im s > 0.

The spectral functions are N = −(1/π) Im ∫dξ G11 and −M = −(1/π) Im ∫dξ G12. The part odd in ξ vanishes for the symmetric band. Closing the contour in the upper half plane, where 1/(s² − ξ²) = −1/[(ξ − s)(ξ + s)] has the residue −1/2s at ξ = s, gives ∫dξ/(s² − ξ²) = −iπ/s. Therefore

N(E) = Re(z/s),  M(E) = Re(Δ/s),

which is the Dynes form. It is exact for this bath model; applied to a real metal it is an assumption, with Γ a fitted number. N is even in E and M is odd. For ω ≪ Γ, T the limit ω → 0 of (7) is finite, and since f(1 − f) = Tg,

R_Γ = ∫_{−∞}^{∞} (N² + M²) g dE = 2∫_0^∞ (N² + M²) g dE.  (8)

The identity (Re w)² = ½(|w|² + Re w²), applied to z/s and Δ/s, splits the integrand:

2(N² + M²) = (|z|² + Δ²)/|z² − Δ²| + Re[(z² + Δ²)/(z² − Δ²)].

For |E − Δ| ≫ Γ and Γ → 0 the two terms are each (E² + Δ²)/(E² − Δ²) above the gap and cancel below it, which reproduces the sharp integrand. Near the edge, with x = E − Δ, z² − Δ² ≈ 2Δ(x + iΓ) and the numerators are 2Δ², so the first term is Δ/√(x² + Γ²) and the second is Δx/(x² + Γ²). Over a window −X < x < X with Γ ≪ X ≪ Δ, T the second is odd and gives nothing at leading order, and the first gives 2Δ g(Δ) arsinh(X/Γ) ≈ 2Δ g(Δ) ln(2X/Γ). The sharp integrand 2Δ g(Δ)/x, cut at η, gives 2Δ g(Δ) ln(X/η), so η = Γ/2. Comparison with η = ω/4 shows that for small Γ the rate R_Γ is given by (4) with ω replaced by 2Γ, the logarithm becoming ln(4Δ/Γ). The first correction is linear in Γ. The first term depends on Γ only through Γ², and beyond the logarithm it changes at order Γ² ln Γ. In the second, x/(x² + Γ²) − 1/x = −Γ²/[x(x² + Γ²)]; integrated against g(Δ + x) = g(Δ) + x (dg/dE)_Δ + …, the constant drops by oddness and the slope gives −Γ²(dg/dE)_Δ ∫dx/(x² + Γ²) = −πΓ (dg/dE)_Δ. Using dg/dE = −(g/T) tanh(E/2T) and tanh(Δ/2T) = 1 − 2f(Δ),

R_Γ = [(4) with ω = 2Γ] + π (Γ/T) Δ g(Δ) [1 − 2f(Δ)] + O(Γ² ln Γ).  (9)

The broadening also puts states inside the gap. As T → 0, g becomes δ(E). At E = 0, s = i√(Γ² + Δ²), so N(0) = Γ/√(Γ² + Δ²) and M(0) = 0, and in this model

R_Γ → Γ²/(Γ² + Δ²).

The exponential fall (6) ends in a small Korringa-like rate. A larger Γ lowers the peak and raises this floor.

Close to the transition Δ falls below Γ and the expansion goes in Δ²: z/s = 1 + Δ²/2z² and Δ/s = Δ/z to leading order, so N² + M² − 1 = Δ²[Re(1/z²) + (Re(1/z))²]. With Re(1/z²) = (E² − Γ²)/(E² + Γ²)² and (Re(1/z))² = E²/(E² + Γ²)²,

R_Γ − 1 = Δ² c(Γ,T) + O(Δ⁴),  c = ∫_{−∞}^{∞} dE g(E) (2E² − Γ²)/(E² + Γ²)².  (10)

For Γ ≪ T, g can be taken at E = 0 to leading order. The part Re(1/z²) then integrates to zero, being the derivative of −Re(1/z), and ∫E² dE/(E² + Γ²)² = π/2Γ, so c ≈ π/(8ΓT), positive and due entirely to the anomalous term. For Γ ≫ T, g acts as δ(E) and c ≈ −1/Γ². The zero between them lies at Γc = 0.809 Tc when c is taken at T = Tc. For Γ < Γc the ratio R_Γ rises initially below Tc and for Γ > Γc it falls initially, whatever the law Δ(T), since only the sign of c matters. The rate 1/T1 itself is proportional to T R_Γ, so it rises on cooling only if cΔ² exceeds 1 − T/Tc. That condition does depend on the law Δ(T), and with the BCS law it requires a smaller width, Γ below about 0.6 Tc. This concerns the initial slope alone; it does not decide whether a maximum can appear at lower temperature for Γ a little above Γc. The program tests the Dynes functions by numerical inversion and integration of the 2×2 matrix, the rule ω → 2Γ, the residual rate, the coefficient c and the change of sign of R_Γ − 1 on either side of Γc.

The temperature dependence needs Δ(T). From the transformation, ⟨c↓c↑⟩ = ⟨(uγ↓ − vγ†↑)(uγ↑ + vγ†↓)⟩ = uv(1 − f) − uv f = (Δ/2E)(1 − 2f). With an attraction V acting within ±ωD and λ = N0V, self-consistency requires 1/λ = ∫_0^{ωD} dξ (1 − 2f(E))/E. In weak coupling, ωD ≫ Δ, T, the first part is arsinh(ωD/Δ) ≈ ln(2ωD/Δ); at T = 0 this gives 1/λ = ln(2ωD/Δ0), and subtraction leaves

ln(Δ0/Δ) = 2∫_0^∞ dξ f(E)/E.  (11)

To relate Δ0 to Tc, note that 1 − 2f = tanh(E/2T) has simple poles at E = ±iω_n, ω_n = πT(2n+1), each with residue 2T, so that tanh(E/2T) = 4T Σ_{n≥0} E/(E² + ω_n²). At Δ = 0 the ξ integral is then J(T) = 4T Σ arctan(ωD/ω_n)/ω_n. Split the sum at n = P, with Ω = 2πTP and T ≪ Ω ≪ ωD. Below P the arctangent is π/2, and the sum is 2Σ_{n<P} 1/(2n+1). In terms of harmonic numbers, H_k ≈ ln k + γ, this is 2H_{2P} − H_P = ln 4P + γ = ln(2Ω/πT) + γ. Above P the sum becomes (2/π)∫ arctan(1/y) dy/y from y0 = Ω/ωD to infinity. On (y0, 1) write arctan(1/y) = π/2 − arctan y; on (1, ∞) substitute y → 1/y, which gives +∫_0^1 arctan(y) dy/y. The arctangent pieces cancel up to order y0, leaving ln(ωD/Ω). So J(T) = ln(2e^γ ωD/πT). Setting J(Tc) = 1/λ = ln(2ωD/Δ0) gives Δ0 = πe^{−γ}Tc = 1.764 Tc. The same pole expansion gives a second form of the gap equation. J(T) − 1/λ = ln(Tc/T), and term by term ∫_0^∞ dξ [1/(ξ² + ω_n²) − 1/(ξ² + Q_n²)] = (π/2)(1/ω_n − 1/Q_n), with Q_n = √(ω_n² + Δ²), so

ln(Tc/T) = 2πT Σ_{n≥0} (1/ω_n − 1/Q_n).  (12)

For small Δ the bracket is Δ²/2ω_n³, so Δ² is proportional to ln(Tc/T) ≈ 1 − T/Tc. In (5) the excess R − 1 therefore grows roughly as the square root of Tc − T, while in (10) it grows linearly. In all that follows Δ(T) is taken from (11) even when Γ is present. This is an approximation, because an unpaired bath also weakens the pairing. At the pole E = iω_n the bath turns z into i(ω_n + Γ), so at Δ = 0 each 1/ω_n in the gap equation becomes 1/(ω_n + Γ), and the transition moves to Tc′ with ln(Tc/Tc′) = 2πTc′ Σ_{n≥0} [1/ω_n − 1/(ω_n + Γ)] ≈ 2πTc′ Γ Σ 1/ω_n² = πΓ/4Tc′, using Σ 1/(2n+1)² = π²/8. At T = 0 the same replacement turns the gap equation into Γ + √(Δ² + Γ²) = Δ0, so the gap is lowered by about Γ, which matters in a rate containing e^{−Δ/T} unless Γ ≪ T. The neglect is therefore reasonable only for Γ ≪ Δ0, Γ ≪ T and 1 − T/Tc well above πΓ/4Tc; elsewhere the results below, including those at 0.2 Tc for both widths, describe the Dynes form with an imposed BCS gap law, not the self-consistent bath model.

The spin shift is simpler. In the field b the quasiparticle energies are E ± b/2, so for each level ⟨S_z⟩ = ½[f(E + b/2) − f(E − b/2)] = −(b/2) g(E) to first order in b. Terms of s_z with a ≠ b have zero average, because H is a sum over levels and conserves the number parity of each. Summing with the weights w_a² and dividing by the normal value −N0 b/2,

K_s/K_n = Y(T) = ∫_{−∞}^{∞} dξ g(E) = 2∫_Δ^∞ dE g(E) E/√(E² − Δ²).  (13)

This is the Yosida function. Two things distinguish it from (3). A uniform field connects a level only with itself, and for a = b the amplitudes of (2) are u² + v² = 1 for scattering and uv − vu = 0 for pair breaking: there is no coherence enhancement, and the singlet condensate does not respond. And the density of states appears once, so the edge is integrable and needs no cutoff. In the ξ form, E ≥ |ξ| and g decreases with |E|, so g(E) ≤ g(ξ) at every point and Y ≤ 1. In the variable ξ/T the integrand depends on temperature only through Δ/T and decreases as Δ/T grows, so Y falls steadily on cooling as Δ/T increases. No peak is possible.

The limits follow from the pole expansion. Since g = ½ d tanh(E/2T)/dE = 2T Σ_{n≥0} (ω_n² − E²)/(ω_n² + E²)², and ω_n² − E² = 2ω_n² − (ξ² + Q_n²), each term integrates over all ξ to 2ω_n² × π/2Q_n³ − π/Q_n = −πΔ²/Q_n³. At Δ = 0 every term gives zero although ∫g dξ = 1, which shows that sum and integral cannot be exchanged in Y itself. They can be exchanged in the difference Y − 1, whose terms fall off as Δ²/(ξ² + ω_n²)² and converge absolutely:

Y = 1 − 2πT Σ_{n≥0} Δ²/(ω_n² + Δ²)^{3/2}.  (14)

Near Tc the sum in (14) is 2πTΔ² Σ 1/ω_n³, exactly twice the small-Δ form of (12), so 1 − Y = 2 ln(Tc/T) to leading order, or Y ≈ 1 − 2(1 − T/Tc). Evaluating (13) at T = 0.999 Tc gives (1 − Y)/(1 − T/Tc) = 1.9996. At low temperature g ≈ e^{−E/T}/T, and the density of states at E = Δ + x is (Δ + x)/√[x(2Δ + x)] = √(Δ/2x)(1 + x/Δ − x/4Δ + …) = √(Δ/2x)(1 + 3x/4Δ + …). With ∫x^(−1/2) e^{−x/T} dx = √(πT) and ∫x^(1/2) e^{−x/T} dx = ½T√(πT),

Y ≈ √(2πΔ/T) e^{−Δ/T} (1 + 3T/8Δ),  T ≪ Δ.  (15)

The program tests the finite-field response in Fock space, the sums (12) and (14) against (11) and (13), both limits, and the monotonic rise of Y on a grid of temperatures. The vanishing of Y at T = 0 rests on a gap free of states and on spin being conserved. Spin-orbit scattering mixes the spin states of the paired orbitals, the field then has pair-breaking matrix elements, and a spin shift survives at T = 0. An orbital contribution to the measured shift is not described by (13), and the formula presumes that the field reaches the nucleus, which Meissner screening prevents in a bulk sample.

For numbers, take round model parameters: kTc = 1.0×10⁻⁴ eV (Tc = 1.16 K), N0 = 0.2 per eV per spin per atom, ρ = 7 Å⁻³ and g_n = 1.5. The contact formula gives A = 5.149×10⁻⁶ eV, so A N0 = 1.030×10⁻⁶, and γe/γn = 2451. Then K_n = 1.030×10⁻⁶ × 2451/2 = 1.262×10⁻³. With ħ = 6.582×10⁻¹⁶ eV s restored, 1/T1 at Tc is π × (1.030×10⁻⁶)² × 1.0×10⁻⁴/6.582×10⁻¹⁶ = 0.506 s⁻¹, so T1 = 1.98 s, T1T = 2.29 s K and K_n² T1T = (1.262×10⁻³)² × 2.292 = 3.65×10⁻⁶ s K. The gap at zero temperature is Δ0 = 1.764×10⁻⁴ eV. Four cutoffs are compared: a zero-field nuclear splitting ω = 1.0×10⁻⁸ eV; the electron Zeeman energy b = 1.159×10⁻⁶ eV of a uniformly penetrating field of 0.01 T, with Δ(T) kept at its zero-field value; and the widths Γ1 = 5×10⁻⁶ eV and Γ2 = 2×10⁻⁵ eV. The case b keeps only the Zeeman action of the field. In a real film a parallel field also depairs the orbits and smears the gap edge, by an amount that grows quickly with thickness. For a mean free path equal to the thickness and a Fermi velocity of 2×10⁶ m/s, the smearing at 0.01 T exceeds b beyond roughly 15 to 20 nm and then sets the cutoff, so the column R(b) describes only films thinner than that. Quadrature of (3), (8) and (13) gives

T/Tc   R(ω)     R(b)     R(Γ1)    R(Γ2)    Y
0.95   3.76     2.27     1.61     1.22     0.901
0.90   4.48     2.58     1.74     1.25     0.804
0.80   4.72     2.59     1.65     1.12     0.618
0.60   3.19     1.65     0.984    0.640    0.293
0.40   1.02     0.495    0.278    0.192    0.0721
0.20   0.0221   0.0097   0.0060   0.0192   0.00115

At T = 0.8 Tc the gap is 1.2542×10⁻⁴ eV, Δ/T = 1.5677, 2f(Δ) = 0.3451, the coefficient of the logarithm is 0.4476 and the last term of (4) is −0.7835. For the nuclear cutoff ln(8Δ/ω) = 11.516, the middle term is 0.4476 × 11.516 = 5.155, and the sum 0.3451 + 5.1553 − 0.7835 = 4.717 agrees with the full integral, 4.7168. For the Zeeman cutoff the logarithm is 6.7635, the middle term 3.0277 and the sum 2.5892, against 2.5893 from (3). Raising the cutoff by a factor of 116 has lowered R by less than a factor of two, as a logarithm does. For Γ1 the logarithm ln(4Δ/Γ1) is 4.6085, the middle term 2.0630 and the sum 1.6245, against 1.6540 from (8). The shortfall of 0.0295, which is 1.8 per cent of the full value, is accounted for by the linear term of (9): Γ1/T = 5×10⁻⁶/8×10⁻⁵ = 0.0625, and π × 0.0625 × (0.4476/2) × (1 − 0.3451) = 0.029.

The maxima of R are 4.76 at T/Tc = 0.83 for ω, 2.65 at 0.85 for b, 1.75 at 0.88 for Γ1 and 1.25 at 0.91 for Γ2. The drift to higher temperature with growing cutoff follows from (4) in the range where it holds. Write R = P(T) ln(Tc/ω) + Q(T), with P = 2Δg(Δ) = (r/2) sech²(r/2) and r = Δ/T. P is largest where r tanh(r/2) = 1; at 0.8 Tc this product is 1.5677 × 0.6549 = 1.03, so the maximum of P lies a little above 0.8 Tc, and the peak tends to it as ω → 0. The remainder Q is 4.717 − 0.4476 × ln 10⁴ = 0.59 at 0.8 Tc. At 0.9 Tc the two sharp columns give P = (4.481 − 2.581)/(11.516 − 6.764) = 0.400 and Q = 4.481 − 0.400 × 9.21 = 0.80, and at Tc, Q = 1. Q rises with temperature over these points, so the condition (dP/dT) ln(Tc/ω) = −dQ/dT places the peak above the maximum of P, and the further above the smaller the logarithm is. Γ2 is well below the threshold Γc = 8.1×10⁻⁵ eV, or 0.46 Δ0, and a peak is still present. Its height and position rest on the imposed gap law: πΓ/4Tc is about 0.04 for Γ1 but 0.16 for Γ2, so in the self-consistent bath model the transition for Γ2 would lie below 0.9 Tc, under the tabulated peak. With the gap solved self-consistently in the bath model, the transitions lie at 0.96 Tc for Γ1 and 0.84 Tc for Γ2, and the maxima are 1.73 at 0.845 Tc and 1.20 at 0.77 Tc. The heights change little, but the positions move even for Γ1, whose entry at 0.95 Tc falls from 1.61 to 1.27. What carries over to that model is the statement about the initial slope, with Γ compared to 0.809 times the actual transition temperature.

The relaxation time itself is T1 = T1(Tc)/[(T/Tc)R]. For the nuclear cutoff at 0.9 Tc this is 1/(0.5062 × 0.9 × 4.481) = 0.49 s, four times shorter than at Tc, and shorter than the 0.52 s at 0.8 Tc even though R is larger there, because of the factor T. With Γ1 the time at 0.9 Tc is 1.26 s. At 0.2 Tc, where Δ/T = 8.818 and e^{−Δ/T} ≈ f(Δ) = 1.48×10⁻⁴, formula (6) gives 1.48×10⁻⁴ × [17.64 × (ln 8000 − 0.577) + 1] = 0.0221, equal to the full result to the three figures shown, and T1 has grown to about 450 s for ω and 1640 s for Γ1.

The last row of the table reverses the order of the two widths: R(Γ2) = 0.0192 is three times R(Γ1) = 0.0060, while in all the rows above it the larger width gives the smaller rate. The states inside the gap are responsible. The residual values Γ²/(Γ² + Δ0²) are 8.0×10⁻⁴ for Γ1 and 1.27×10⁻² for Γ2, so for Γ2 the floor alone is two thirds of the tabulated rate and already twice the whole rate for Γ1.

For a sharp gap edge the shift meanwhile falls without structure, from K_n = 1.262×10⁻³ to 1.262×10⁻³ × 0.618 = 7.8×10⁻⁴ at 0.8 Tc and to 1.4×10⁻⁶ at 0.2 Tc, where (15) gives Y = 0.001148 against 0.001147 from (13). With a width Γ, and a field acting equally on the levels and their bath, the density of states in (13) is replaced by N(E). The shift then keeps the fraction N(0) = Γ/√(Γ² + Δ0²) as T → 0, which is 0.028 for Γ1 and 0.11 for Γ2, so the column Y applies only to the sharp edge. The Korringa product is multiplied by Y²/R below Tc, which at 0.8 Tc is 0.618²/4.72 = 0.081 for the nuclear cutoff. The Korringa relation holds in the normal metal because the rate goes as the square of a flat density of states and the shift as its first power; once the density of states has an edge and an anomalous part, the thermal average of N² + M² is no longer the square of the thermal average of N. The printed output of the program that computes these numbers follows.

Calculated quantities

```
kTc = 1.0e-04 eV (Tc = 1.1605 K); N0 = 0.2 /eV per spin per atom
contact density = 7.0 A^-3; g_n = 1.5; g_e = 2.00232
gamma_e/gamma_n = 2451.04; hbar = 6.58212e-16 eV s
w = 1.0e-08 eV; B = 0.01 T, b = 1.1590e-06 eV
G1 = 5.0e-06 eV; G2 = 2.0e-05 eV
A = 5.1494e-06 eV; A N0 = 1.0299e-06; K_n = 1.2621e-03
1/T1(Tc) = 0.5062 1/s; T1(Tc) = 1.9753 s; T1 T = 2.2923 s K
K_n^2 T1 T = 3.6516e-06 s K
D0/kTc = 1.7639; D0 = 1.7639e-04 eV
T/Tc  D(eV)  R(w)  R(b)  R(G1)  R(G2)
0.95 6.7083e-05 3.756 2.271 1.608 1.219
0.90 9.2840e-05 4.481 2.581 1.738 1.245
0.80 1.2542e-04 4.717 2.589 1.654 1.123
0.60 1.5998e-04 3.186 1.646 0.9841 0.6403
0.40 1.7375e-04 1.017 0.4945 0.2784 0.1915
0.20 1.7637e-04 0.0221 0.009706 0.006013 0.01924
T/Tc  Y  K_s  2f(D)  T1(w)(s)  T1(G1)(s)
0.95 0.901 1.137e-03 0.6609 0.5536 1.293
0.90 0.8041 1.015e-03 0.5256 0.4898 1.263
0.80 0.6182 7.803e-04 0.3451 0.5235 1.493
0.60 0.2933 3.702e-04 0.13 1.033 3.346
0.40 0.07208 9.097e-05 0.02564 4.856 17.74
0.20 0.001147 1.447e-06 0.000296 446.9 1643
T=0.8Tc: D/T = 1.5677; log coefficient 2D g(D) = 0.4476
 cutoff w: ln = 11.5163; terms 0.3451 5.1553 -0.7835; sum 4.7168; full 4.7168
 cutoff b: ln = 6.7635; terms 0.3451 3.0277 -0.7835; sum 2.5892; full 2.5893
 cutoff 2G1: ln = 4.6085; terms 0.3451 2.0630 -0.7835; sum 1.6245; full 1.6540
peak of R(w) = 4.756 at T/Tc = 0.830
peak of R(b) = 2.654 at T/Tc = 0.852
peak of R(G1) = 1.748 at T/Tc = 0.878
peak of R(G2) = 1.247 at T/Tc = 0.911
Gc/kTc = 0.8091; Gc = 8.0912e-05 eV; Gc/D0 = 0.4587
T->0 residual R: G1 8.029e-04; G2 1.269e-02
T=0.2Tc: D/T = 8.8183; low-T Y = 0.001148
T=0.2Tc: low-T R(w) = 0.0221
(1-Y)/(1-T/Tc) at T/Tc=0.999: 1.9996
```
